# Semilocal core potentials: local in radius, nonlocal in angle: test program

```python
"""
Result under test: the semilocal operator V = sum_l V_l(r) P_l, with P_l the
projector on angular momentum l, has the kernel
  <r|V|r'> = delta(r-r')/r^2 * sum_l V_l(r) (2l+1) P_l(cos gamma)/(4 pi),
gamma being the angle between the two position vectors.
It is local in radius. In the practical form below, where all l > L share
V_loc(r), it is nonlocal in angle wherever some V_l(r) differs from V_loc(r).
Practical form: V = V_loc(r) + sum_{l<=L} [V_l(r)-V_loc(r)] P_l.
Example: def2 effective core potential of Au; atomic units (hartree, bohr).
The Coulomb term of the valence charge is not part of V here.
"""
from math import factorial, pi, sqrt
import numpy as np
from numpy.polynomial.hermite import hermgauss
from numpy.polynomial.legendre import leggauss
from scipy.constants import physical_constants
from scipy.special import eval_legendre, lpmv
from pyscf import gto

HARTREE_EV = physical_constants["Hartree energy in eV"][0]

# ---------- core potential: sums of c * r^p * exp(-a r^2) ----------
ecp_data = gto.basis.load_ecp("def2-svp", "Au")
core_electrons, channels = ecp_data
terms = {}
for ell, by_power in channels:
    terms[ell] = [(n - 2, t[0], t[1])
                  for n, group in enumerate(by_power) for t in group]
semilocal_l = sorted(l for l in terms if l >= 0)
L_max = max(semilocal_l)


def gaussian_sum(term_list, r):
    r = np.asarray(r, dtype=float)
    total = np.zeros_like(r)
    for p, a, c in term_list:
        total = total + c * r**p * np.exp(-a * r**2)
    return total


def v_local(r):
    return gaussian_sum(terms.get(-1, []), r)


def v_difference(l, r):
    return gaussian_sum(terms.get(l, []), r)


def v_channel(l, r):
    return v_local(r) + v_difference(l, r)


# ---------- angular grid and spherical harmonics ----------
n_theta = 20
x_nodes, x_weights = leggauss(n_theta)
phi_nodes = 2 * pi * np.arange(2 * n_theta) / (2 * n_theta)
X, PHI = np.meshgrid(x_nodes, phi_nodes, indexing="ij")
S = np.sqrt(1 - X**2)
dirs = np.stack([S * np.cos(PHI), S * np.sin(PHI), X], axis=-1).reshape(-1, 3)
w_ang = np.repeat(x_weights, 2 * n_theta) * pi / n_theta


def harmonic(l, m, u):
    k = abs(m)
    norm = sqrt((2 * l + 1) / (4 * pi) * factorial(l - k) / factorial(l + k))
    azimuth = np.arctan2(u[:, 1], u[:, 0])
    y = norm * lpmv(k, l, np.clip(u[:, 2], -1, 1)) * np.exp(1j * k * azimuth)
    return y if m >= 0 else (-1)**k * np.conj(y)


def angular_kernel(l, u, v):
    return (2 * l + 1) / (4 * pi) * eval_legendre(l, np.clip(u @ v.T, -1, 1))


# ---------- addition theorem: explicit sum over m, random directions ----------
rng = np.random.default_rng(7)
u_rand = rng.normal(size=(6, 3))
u_rand /= np.linalg.norm(u_rand, axis=1)[:, None]
v_rand = rng.normal(size=(6, 3))
v_rand /= np.linalg.norm(v_rand, axis=1)[:, None]
addition_error = 0.0
for l in range(7):
    explicit = sum(np.outer(harmonic(l, m, u_rand),
                            np.conj(harmonic(l, m, v_rand)))
                   for m in range(-l, l + 1))
    addition_error = max(addition_error, np.max(np.abs(
        explicit - angular_kernel(l, u_rand, v_rand))))
assert addition_error < 1e-12

# ---------- rotated harmonics stay within the same l, unitarily ----------
rotation, _ = np.linalg.qr(rng.normal(size=(3, 3)))
rotation *= np.sign(np.linalg.det(rotation))
for l in range(4):
    Y = np.array([harmonic(l, m, dirs) for m in range(-l, l + 1)])
    Y_rot = np.array([harmonic(l, m, dirs @ rotation.T)
                      for m in range(-l, l + 1)])
    D = (np.conj(Y) * w_ang) @ Y_rot.T
    assert np.allclose(D.T @ Y, Y_rot, atol=1e-11)
    assert np.allclose(D.conj().T @ D, np.eye(2 * l + 1), atol=1e-11)

# ---------- projector property of the Legendre kernels ----------
K = {l: angular_kernel(l, dirs, dirs) for l in range(max(4, L_max + 1))}
projector_error = 0.0
for l in range(4):
    for k in range(4):
        product = (K[l][:5] * w_ang) @ K[k]
        expected = K[l][:5] if l == k else 0.0
        projector_error = max(projector_error,
                              np.max(np.abs(product - expected)))
assert projector_error < 1e-11

# ---------- radial delta with weight 1/r^2: narrow Gaussian limit ----------
gauss_exp = 0.8
center_A = np.array([0.0, 0.0, 1.5])
center_B = np.array([1.2, 0.0, 0.9])
r0 = 0.5


def off_center(r, center):
    points = np.asarray(r)[..., None, None] * dirs
    return np.exp(-gauss_exp * np.sum((points - center)**2, axis=-1))


target = np.array([[0.6, 0.0, 0.8]])
psi_sphere = off_center(r0, center_A)
by_definition = 0.0
for l in semilocal_l:
    for m in range(-l, l + 1):
        coefficient = np.sum(w_ang * np.conj(harmonic(l, m, dirs)) * psi_sphere)
        by_definition += (v_difference(l, r0) * coefficient
                          * harmonic(l, m, target)[0]).real
h_nodes, h_weights = hermgauss(20)
widths = [0.02, 0.01]
smeared = []
for width in widths:
    r_prime = r0 + sqrt(2) * width * h_nodes
    psi_prime = off_center(r_prime, center_A)
    row = sum(v_difference(l, r0) * angular_kernel(l, target, dirs)[0]
              for l in semilocal_l)
    sphere_integrals = psi_prime @ (w_ang * row)
    smeared.append(np.sum(h_weights / sqrt(pi) * r_prime**2 / r0**2
                          * sphere_integrals))
delta_errors = [s - by_definition for s in smeared]
error_ratio = delta_errors[0] / delta_errors[1]
extrapolated = (4 * smeared[1] - smeared[0]) / 3
assert 3.9 < error_ratio < 4.1
assert abs(extrapolated - by_definition) < 1e-5 * abs(by_definition)

# ---------- completeness: partial sums over l return the function ----------
r_complete = 1.5
pole = np.array([[0.0, 0.0, 1.0]])
psi_complete = off_center(r_complete, center_A)
psi_at_pole = np.exp(-gauss_exp * np.sum((r_complete * pole[0] - center_A)**2))
partial, completeness = 0.0, {}
for l in range(17):
    partial += np.sum(w_ang * angular_kernel(l, pole, dirs)[0] * psi_complete)
    completeness[l] = abs(partial / psi_at_pole - 1)
assert completeness[16] < 1e-8 < completeness[2]


# ---------- V is not multiplicative in angle: commutator with cos(theta) ----------
def apply_on_sphere(f, r):
    result = v_local(r) * f
    for l in semilocal_l:
        result = result + v_difference(l, r) * (K[l] @ (w_ang * f))
    return result


cos_theta = dirs[:, 2]
commutators = []
for l in range(3):
    lower = harmonic(l, 0, dirs).real
    upper = harmonic(l + 1, 0, dirs).real
    change = (apply_on_sphere(cos_theta * lower, r0)
              - cos_theta * apply_on_sphere(lower, r0))
    numeric = np.sum(w_ang * upper * change)
    formula = ((v_channel(l + 1, r0) - v_channel(l, r0)) * (l + 1)
               / sqrt((2 * l + 1) * (2 * l + 3)))
    assert abs(numeric - formula) < 1e-9
    commutators.append(numeric)

# ---------- action on f = 1 + cos(theta), which vanishes at theta = pi ----------
action = []
for degrees in (0, 90, 180):
    t = np.radians(degrees)
    u = np.array([[np.sin(t), 0.0, np.cos(t)]])
    f_here = 1 + np.cos(t)
    value = v_local(r0) * f_here
    for l in semilocal_l:
        value += v_difference(l, r0) * np.sum(
            w_ang * angular_kernel(l, u, dirs)[0] * (1 + cos_theta))
    expected = v_channel(0, r0) + v_channel(1, r0) * np.cos(t)
    assert abs(value - expected) < 1e-9
    action.append((degrees, f_here, value))
assert abs(action[2][2]) > 1e-3

# ---------- matrix elements against pyscf core-potential integrals ----------
# The H labels only carry s Gaussians at chosen points; no molecule is solved.
au_exp = 1.0
mol = gto.M(atom=[["Au", (0.0, 0.0, 0.0)], ["H", tuple(center_A)],
                  ["H", tuple(center_B)]],
            basis={"Au": [[l, [au_exp, 1.0]] for l in range(4)],
                   "H": [[0, [gauss_exp, 1.0]]]},
            ecp={"Au": ecp_data}, unit="Bohr", spin=1, verbose=0)
ecp_matrix = mol.intor("ECPscalar")

q, wq = leggauss(160)
r_grid, w_rad = 4.0 * (q + 1), 4.0 * wq
centered = []
expected_diagonal = []
for l in range(4):
    density = r_grid**(2 * l + 2) * np.exp(-2 * au_exp * r_grid**2)
    mean = (np.sum(w_rad * density * v_channel(l, r_grid))
            / np.sum(w_rad * density))
    centered.append(mean)
    expected_diagonal += [mean] * (2 * l + 1)
centered_error = np.max(np.abs(ecp_matrix[:16, :16]
                               - np.diag(expected_diagonal)))
assert centered_error < 1e-7

norm = (2 * gauss_exp / pi)**0.75
g_A = norm * off_center(r_grid, center_A)
g_B = norm * off_center(r_grid, center_B)
local_element = np.sum(w_rad * r_grid**2 * v_local(r_grid)
                       * ((g_A * g_B) @ w_ang))
parts = {}
for l in semilocal_l:
    double_angle = np.sum(((g_A * w_ang) @ K[l]) * (g_B * w_ang), axis=1)
    parts[l] = np.sum(w_rad * r_grid**2 * v_difference(l, r_grid)
                      * double_angle)
total_element = local_element + sum(parts.values())
reference = ecp_matrix[16, 17]
assert abs(total_element - reference) < 1e-7
assert abs(total_element - local_element) > 1e-5

# ---------- output ----------
print(f"Au: core electrons {core_electrons}, valence charge {mol.atom_charge(0)}")
print(f"largest l with its own potential: {L_max}")
print("terms c r^p exp(-a r^2): p, a (bohr^-2), c (hartree bohr^-p)")
for l in sorted(terms):
    name = "V_loc" if l < 0 else f"V_{l}-V_loc"
    for p, a, c in terms[l]:
        print(f"  {name}: {p}, {a:.6f}, {c:.6f}")
print("r (bohr): V_0, V_1, V_2, V_3 (hartree)")
for r in (0.25, 0.5, 1.0, 2.0):
    print(f"  {r:.2f}: " + ", ".join(f"{v_channel(l, r):.5f}" for l in range(4)))
print(f"angular kernel without V_loc, r={r0} bohr (hartree/sr)")
for degrees in (0, 60, 90, 180):
    c = np.cos(np.radians(degrees))
    k_value = sum(v_difference(l, r0) * (2 * l + 1) / (4 * pi)
                  * eval_legendre(l, c) for l in semilocal_l)
    print(f"  gamma={degrees} deg: {k_value:.5f}")
for l, value in enumerate(commutators):
    print(f"<{l+1},0|[V,cos]|{l},0> at r={r0}: {value:.5f} hartree")
for degrees, f_here, value in action:
    print(f"theta={degrees} deg: f={f_here:.3f}, Vf={value:.5f} hartree")
print(f"Vf at 180 deg: {action[2][2] * HARTREE_EV:.3f} eV")
print(f"s Gaussians: exponent {gauss_exp} bohr^-2")
print(f"centres (bohr): A={center_A.tolist()}, B={center_B.tolist()}")
print(f"<A|V|B> local part: {local_element:.8f} hartree")
for l in semilocal_l:
    print(f"<A|V|B> part l={l}: {parts[l]:.8f} hartree")
print(f"<A|V|B> kernel total: {total_element:.8f} hartree")
print(f"<A|V|B> pyscf: {reference:.8f} hartree")
print(f"<A|V|B> total: {total_element * HARTREE_EV:.5f} eV")
print(f"Au-centred, exponent {au_exp} bohr^-2, l=0..3 (hartree):")
print("  " + ", ".join(f"{v:.6f}" for v in centered))
print(f"delta widths {widths} bohr: error ratio {error_ratio:.4f}")
print("completeness, relative error at r=1.5 bohr: "
      + ", ".join(f"l<={l}: {completeness[l]:.1e}" for l in (2, 6, 16)))
print(f"addition theorem, largest error: {addition_error:.1e} (1/sr)")
print("all good")
```

Output:

```
Au: core electrons 60, valence charge 19
largest l with its own potential: 2
terms c r^p exp(-a r^2): p, a (bohr^-2), c (hartree bohr^-p)
  V_loc: 0, 4.789820, 30.490089
  V_loc: 0, 2.394910, 5.171074
  V_0-V_loc: 0, 13.205100, 426.846679
  V_0-V_loc: 0, 6.602550, 37.007083
  V_0-V_loc: 0, 4.789820, -30.490089
  V_0-V_loc: 0, 2.394910, -5.171074
  V_1-V_loc: 0, 10.452020, 261.199580
  V_1-V_loc: 0, 5.226010, 26.962496
  V_1-V_loc: 0, 4.789820, -30.490089
  V_1-V_loc: 0, 2.394910, -5.171074
  V_2-V_loc: 0, 7.851100, 124.790666
  V_2-V_loc: 0, 3.925550, 16.300726
  V_2-V_loc: 0, 4.789820, -30.490089
  V_2-V_loc: 0, 2.394910, -5.171074
r (bohr): V_0, V_1, V_2, V_3 (hartree)
  0.25: 211.49407, 155.36502, 89.15126, 27.05419
  0.50: 22.82607, 26.45007, 23.63847, 12.04840
  1.00: 0.05100, 0.15247, 0.37022, 0.72500
  2.00: 0.00000, 0.00000, 0.00000, 0.00036
angular kernel without V_loc, r=0.5 bohr (hartree/sr)
  gamma=0 deg: 8.90735
  gamma=60 deg: 2.00029
  gamma=90 deg: -1.44811
  gamma=180 deg: 2.03106
<1,0|[V,cos]|0,0> at r=0.5: 2.09232 hartree
<2,0|[V,cos]|1,0> at r=0.5: -1.45191 hartree
<3,0|[V,cos]|2,0> at r=0.5: -5.87724 hartree
theta=0 deg: f=2.000, Vf=49.27615 hartree
theta=90 deg: f=1.000, Vf=22.82607 hartree
theta=180 deg: f=0.000, Vf=-3.62400 hartree
Vf at 180 deg: -98.614 eV
s Gaussians: exponent 0.8 bohr^-2
centres (bohr): A=[0.0, 0.0, 1.5], B=[1.2, 0.0, 0.9]
<A|V|B> local part: 0.32819895 hartree
<A|V|B> part l=0: 0.38320825 hartree
<A|V|B> part l=1: 0.01731847 hartree
<A|V|B> part l=2: -0.00014666 hartree
<A|V|B> kernel total: 0.72857901 hartree
<A|V|B> pyscf: 0.72857901 hartree
<A|V|B> total: 19.82564 eV
Au-centred, exponent 1.0 bohr^-2, l=0..3 (hartree):
  24.511069, 3.787171, 0.834668, 0.274178
delta widths [0.02, 0.01] bohr: error ratio 3.9986
completeness, relative error at r=1.5 bohr: l<=2: 2.8e-01, l<=6: 3.0e-03, l<=16: 1.6e-11
addition theorem, largest error: 2.4e-15 (1/sr)
all good
```
